# Shear-activated valley coupling by a long-period germanium oscillation in silicon: test program

```python
"""
Result under test: in virtual-crystal Si with Ge content xbar + X cos(q z),
q = 4 pi/a - 2 k0, the first-order coupling of the valleys +k0 and -k0 is zero.
It stays zero under strain e_xx = -e_yy and appears, odd in e_xy, under shear.

Wavevectors are in 2 pi/a, positions in a, energies in eV.
w_A, w_B: intervalley elements of one Ge-minus-Si atom on each sublattice.
M: intervalley matrix element; the valley splitting is 2|M|.
Bands: local empirical pseudopotential with interpolated form factors.
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline, PchipInterpolator
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar

PI = np.pi
A_NM = 0.543
A_M = A_NM * 1e-9
RY = sc.value("Rydberg constant times hc in eV")
KIN = (sc.hbar * 2 * PI / A_M) ** 2 / (2 * sc.m_e * sc.e)
FERMI = sc.hbar**2 * (3 * PI**2 * 32 / A_M**3) ** (2 / 3) / (2 * sc.m_e * sc.e)
CUT = 21.0          # plane-wave cutoff for |K|^2
ZETA = 0.53         # internal-strain parameter, rough typical value
XBAR = 0.05         # mean Ge fraction
XAMP = 0.05         # amplitude of the Ge oscillation
SHEAR = 0.002       # tensor shear strain e_xy

# Form factors at |G|^2 = 3, 8, 11; long-wave limit from metallic screening.
KNOTS = np.sqrt([0.0, 3.0, 8.0, 11.0, 16.0])
V_SI = np.array([-2 * FERMI / 3, -0.21 * RY, 0.04 * RY, 0.08 * RY, 0.0])
V_GE_MINUS_SI = RY * np.array([0.0, -0.02, -0.03, -0.02, 0.0])


def cut_off(curve):
    return lambda q: np.where(q < 4.0, curve(np.minimum(q, 4.0)), 0.0)


FLAT = ((1, 0.0), (1, 0.0))
SPLINE = tuple(cut_off(CubicSpline(KNOTS, v, bc_type=FLAT))
               for v in (V_SI, V_GE_MINUS_SI))
PCHIP = tuple(cut_off(PchipInterpolator(KNOTS, v))
              for v in (V_SI, V_GE_MINUS_SI))
NONE = np.zeros((3, 3))


def shear(e):
    return np.array([[0, e, 0], [e, 0, 0], [0, 0, 0]], float)


def ortho(e):
    return np.diag([e, -e, 0.0])


def layer_sites(count, exy):
    """One atom per layer; odd layers carry the internal displacement."""
    n = np.arange(count)
    plane = np.array([[0, 0], [0.25, 0.25], [0.5, 0], [0.75, 0.25]])[n % 4]
    z = n / 4 - (n % 2) * ZETA * exy / 2
    return np.column_stack([plane, z])


def fcc_waves(k, center=None):
    """Plane waves k + G; the sphere may be held at a fixed center."""
    center = k if center is None else center
    r = np.arange(-7, 8)
    g = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    par = g % 2
    g = g[(par[:, 0] == par[:, 1]) & (par[:, 1] == par[:, 2])].astype(float)
    size = g[:, 0] ** 2 + g[:, 1] ** 2 + (g[:, 2] + center) ** 2
    g = g[size < CUT]
    g[:, 2] += k
    return g


def superlattice_waves():
    """Plane waves of a cell of height 3a at the folded valley point."""
    r = np.arange(-6, 7)
    kz = (1 + 2 * np.arange(-20, 20)) / 6
    g = np.array(np.meshgrid(r, r, kz, indexing="ij")).reshape(3, -1).T
    even = (np.rint(g[:, 0] + g[:, 1]).astype(int) % 2) == 0
    size = g[:, 0] ** 2 + g[:, 1] ** 2 + g[:, 2] ** 2
    return g[even & (size < CUT)]


def hamiltonian(waves, ge, strain=NONE, pot=SPLINE):
    ge = np.asarray(ge, float)
    sites = layer_sites(len(ge), strain[0, 1])
    true_k = waves @ np.linalg.inv(np.eye(3) + strain)
    q = np.linalg.norm(true_k[:, None] - true_k[None], axis=2)
    phase = np.exp(-2j * PI * waves @ sites.T)
    h = pot[0](q) * (phase @ phase.conj().T)
    h = h + pot[1](q) * ((phase * ge) @ phase.conj().T)
    return h / len(ge) + np.diag(KIN * np.sum(true_k**2, axis=1))


HOST = [XBAR, XBAR]


def site_elements(waves, c, strain=NONE, pot=SPLINE):
    """<psi(-k)| one-atom Ge-Si potential |psi(k)>, psi(-k) = conj psi(k)."""
    true_k = waves @ np.linalg.inv(np.eye(3) + strain)
    q = np.linalg.norm(true_k[:, None] + true_k[None], axis=2)
    dv = pot[1](q)
    out = []
    for site in layer_sites(2, strain[0, 1]):
        b = c * np.exp(2j * PI * waves @ site)
        out.append(b @ dv @ b)
    return np.array(out)


def sum_and_difference(w, k):
    """Half sum and half difference of phase-corrected site elements."""
    wb = w[1] * np.exp(-1j * PI * k)
    return (w[0] + wb) / 2, (w[0] - wb) / 2


def valley_elements(k, strain=NONE, pot=SPLINE):
    waves = fcc_waves(k)
    c = eigh(hamiltonian(waves, HOST, strain, pot))[1][:, 4]
    return site_elements(waves, c, strain, pot)


def valley_minimum(strain=NONE):
    def energy(k):
        h = hamiltonian(fcc_waves(k, 0.85), HOST, strain)
        return np.linalg.eigvalsh(h)[4]
    return minimize_scalar(energy, bounds=(0.7, 0.98), method="bounded",
                           options={"xatol": 1e-7}).x


def symmetry_value(waves, c, op):
    """Expectation of {op | (a/4)(1,1,1)} in a Bloch state."""
    index = {tuple(np.round(v, 6)): i for i, v in enumerate(waves)}
    moved = waves @ op.T
    target = [index[tuple(np.round(v, 6))] for v in moved]
    phase = np.exp(-2j * PI * moved.sum(axis=1) / 4)
    return np.sum(c[target].conj() * c * phase)


C4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
MX = np.diag([-1, 1, 1])

# Host bands and the two resonant periods.
k0 = valley_minimum()
assert 0.75 < k0 < 0.95
waves0 = fcc_waves(k0)
h0 = hamiltonian(waves0, HOST)
e0, c0 = eigh(h0)
top = np.linalg.eigvalsh(hamiltonian(fcc_waves(0.0), HOST))[3]
lam_long = A_NM / (2 - 2 * k0)
lam_short = A_NM / (2 * k0)

# Screw labels of the valley band and its neighbour.
unwind = np.exp(1j * PI * k0 / 2)
sig1 = symmetry_value(waves0, c0[:, 4], C4) * unwind
sig2 = symmetry_value(waves0, c0[:, 5], C4) * unwind
assert abs(sig1**2 - 1) < 1e-8
assert abs(sig1 * sig2 + 1) < 1e-8

# Sublattice cancellation without strain.
w0 = valley_elements(k0)
plus0, minus0 = sum_and_difference(w0, k0)
assert abs(plus0) > 1e-3
assert abs(minus0) < 1e-9

# Orthorhombic strain: screw lost, glide kept, coupling still absent.
eo = 0.01
co = eigh(hamiltonian(waves0, HOST, ortho(eo)))[1][:, 4]
screw_loss = 1 - abs(symmetry_value(waves0, co, C4))
glide_loss = 1 - abs(symmetry_value(waves0, co, MX))
_, minus_o = sum_and_difference(site_elements(waves0, co, ortho(eo)), k0)
assert screw_loss > 1e-8
assert abs(glide_loss) < 1e-10
assert abs(minus_o) < 1e-9

# Band sticking at X and its removal by shear.
wx = fcc_waves(1.0)
ex0 = np.linalg.eigvalsh(hamiltonian(wx, HOST))
exs = np.linalg.eigvalsh(hamiltonian(wx, HOST, shear(SHEAR)))
stick0, stick_s = ex0[5] - ex0[4], exs[5] - exs[4]
assert abs(stick0) < 1e-8 and stick_s > 1e-4

# Shear coupling: odd in strain and linear when small.
ws = valley_elements(k0, shear(SHEAR))
plus_s, minus_s = sum_and_difference(ws, k0)
plus_n, minus_n = sum_and_difference(valley_elements(k0, shear(-SHEAR)), k0)
ratio_p, ratio_n = minus_s / plus_s, minus_n / plus_n
assert abs(ratio_p + ratio_n) < 1e-6 * abs(ratio_p)
_, minus_h = sum_and_difference(valley_elements(k0, shear(SHEAR / 2)), k0)
linearity = abs(minus_s) / abs(minus_h)
assert abs(linearity - 2) < 0.05

# Direct part and band-mixing part of the shear coupling.
hs = hamiltonian(waves0, HOST, shear(SHEAR))
cs = eigh(hs)[1][:, 4]
overlap = np.vdot(c0[:, 4], cs)
cs = cs * np.conj(overlap) / abs(overlap)
drive = c0.conj().T @ (hs - h0) @ c0[:, 4]
mix = np.zeros(len(e0), complex)
others = np.arange(len(e0)) != 4
mix[others] = drive[others] / (e0[4] - e0[others])


def difference_for(c):
    w = site_elements(waves0, c, shear(SHEAR))
    return sum_and_difference(w, k0)[1]


full = difference_for(cs)
direct = difference_for(c0[:, 4])
neighbour = difference_for(c0[:, 4] + mix[5] * c0[:, 5]) - direct
all_mixed = difference_for(c0[:, 4] + c0 @ mix)
assert abs(all_mixed - full) < 0.05 * max(abs(full), abs(direct))

# Direct diagonalization of a 12-layer superlattice, valleys at 5/6.
KS = 5 / 6
swaves = superlattice_waves()
e_ref = np.linalg.eigvalsh(hamiltonian(fcc_waves(KS), HOST))[4]


def superlattice_split(harmonic, amp, strain=NONE):
    n = np.arange(12)
    ge = XBAR + amp * np.cos(2 * PI * harmonic * n / 12)
    e = eigh(hamiltonian(swaves, ge, strain), eigvals_only=True,
             subset_by_index=[24, 25])
    assert abs(e.mean() - e_ref) < 0.1
    return e[1] - e[0]


small = 0.01
sl_zero = superlattice_split(1, XAMP)
sl_ortho = superlattice_split(1, XAMP, ortho(eo))
sl_short = superlattice_split(5, small)
sl_shear = superlattice_split(1, small, shear(SHEAR))
sl_big = superlattice_split(1, XAMP, shear(SHEAR))
p56, _ = sum_and_difference(valley_elements(KS), KS)
_, m56 = sum_and_difference(valley_elements(KS, shear(SHEAR)), KS)
assert abs(sl_zero) < 1e-6 and abs(sl_ortho) < 1e-6
assert abs(sl_short / (small * abs(p56)) - 1) < 0.05
assert abs(sl_shear / (small * abs(m56)) - 1) < 0.05

# Finite well with smooth SiGe barriers, effective-mass envelope.
WELL, TAU, X_BARRIER = 10.0, 0.25, 0.30
SLOPE, M_Z, M_T, H_OMEGA = 0.5, 0.92, 0.19, 0.002
n = np.arange(-66, 67)
z = n * A_NM / 4
outside = 1 / (1 + np.exp((WELL / 2 - np.abs(z)) / TAU))
wiggle = XBAR + XAMP * np.cos(PI * (1 - k0) * n)
ge_well = X_BARRIER * outside + (1 - outside) * wiggle
hop = sc.hbar**2 / (2 * M_Z * sc.m_e * (A_M / 4) ** 2 * sc.e)
potential = SLOPE * X_BARRIER * outside
_, env = eigh_tridiagonal(2 * hop + potential, -hop * np.ones(len(n) - 1),
                          select="i", select_range=(0, 0))
prob = env[:, 0] ** 2


def layer_elements(w):
    odd = n % 2
    return w[odd] * np.exp(1j * PI * k0 * (n - odd))


well0 = 2 * abs(np.sum(prob * ge_well * layer_elements(w0)))
well_s = 2 * abs(np.sum(prob * ge_well * layer_elements(ws)))
bulk_s = XAMP * abs(minus_s)
assert abs(well_s / bulk_s - 1) < 0.20

# Random-alloy coupling: variance formula against explicit random atoms.
RHO = 2 / A_NM**2


def disorder_rms(radius):
    s = np.sum(prob**2 * ge_well * (1 - ge_well))
    return abs(plus0) * np.sqrt(s / (2 * PI * radius**2 * RHO))


rng = np.random.default_rng(7)
r_test = 1.5
grid = np.arange(-13, 14) * A_NM / np.sqrt(2)
gx, gy = np.meshgrid(grid, grid)
weight = np.exp(-(gx**2 + gy**2) / r_test**2).ravel()
weight /= weight.sum()
amp_layer = prob * layer_elements(w0)
samples = []
for _ in range(300):
    atoms = rng.random((len(n), len(weight)), dtype=np.float32)
    occupied = (atoms < ge_well[:, None]).astype(float)
    samples.append(np.sum(amp_layer * (occupied @ weight - ge_well)))
mc_ratio = np.mean(np.abs(samples) ** 2) / disorder_rms(r_test) ** 2
assert abs(mc_ratio - 1) < 0.25   # 300 samples: about 6 percent noise
radius = 1e9 * sc.hbar / np.sqrt(M_T * sc.m_e * H_OMEGA * sc.e)
rms_split = 2 * disorder_rms(radius)

# Sensitivity and movement of the valley under shear.
_, minus_alt = sum_and_difference(
    valley_elements(k0, shear(SHEAR), PCHIP), k0)
k_shear = valley_minimum(shear(SHEAR))
slip = 2 * abs(k_shear - k0) * 2 * PI / A_NM * WELL
thermal = sc.k * 0.1 / sc.e


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("lattice constant", A_NM, "nm", ".3f")
show("mean Ge fraction", 100 * XBAR, "%", ".1f")
show("Ge oscillation amplitude", 100 * XAMP, "%", ".1f")
show("shear e_xy", 100 * SHEAR, "%", ".2f")
show("internal-strain parameter", ZETA, "", ".2f")
show("plane waves, bulk", len(waves0), "", "d")
show("plane waves, superlattice", len(swaves), "", "d")
show("model indirect gap", e0[4] - top, "eV", ".3f")
show("valley k0", k0, "x 2pi/a")
show("long period", lam_long, "nm", ".3f")
show("short period", lam_short, "nm", ".3f")
show("gap to next band at k0", e0[5] - e0[4], "eV", ".3f")
show("screw label, valley band", sig1.real, "", ".3f")
show("screw label, next band", sig2.real, "", ".3f")
show("one-atom element |w_A|", abs(w0[0]), "eV")
show("one-atom element |w_B|", abs(w0[1]), "eV")
show("short-period 2|M|, no strain", 1e3 * XAMP * abs(plus0), "meV", ".3f")
show("long-period 2|M|, no strain", 1e3 * XAMP * abs(minus0), "meV", ".1e")
show("orthorhombic test strain", 100 * eo, "%", ".1f")
show("1-|<screw>|, orthorhombic", screw_loss, "", ".2e")
show("1-|<glide>|, orthorhombic", abs(glide_loss), "", ".1e")
show("long 2|M|, orthorhombic", 1e3 * XAMP * abs(minus_o), "meV", ".1e")
show("X splitting, no strain", 1e3 * abs(stick0), "meV", ".1e")
show("X splitting, shear", 1e3 * stick_s, "meV", ".2f")
show("half difference of w, shear", 1e3 * abs(minus_s), "meV", ".3f")
show("long-period 2|M|, shear", 1e3 * bulk_s, "meV")
show("coupling ratio, full/half shear", linearity)
show("direct share of coupling", (direct / full).real, "", ".3f")
show("next-band share of coupling", (neighbour / full).real, "", ".3f")
show("all-band mixing share", ((all_mixed - direct) / full).real, "", ".3f")
show("superlattice period", 3 * A_NM, "nm", ".3f")
show("superlattice, no strain", 1e3 * sl_zero, "meV", ".1e")
show("superlattice, orthorhombic", 1e3 * sl_ortho, "meV", ".1e")
show("test amplitude", 100 * small, "%", ".1f")
show("short superlattice / 2|M|", sl_short / (small * abs(p56)))
show("sheared superlattice / 2|M|", sl_shear / (small * abs(m56)))
show("same ratio, 5% amplitude", sl_big / (XAMP * abs(m56)))
show("sheared superlattice, 5%", 1e3 * sl_big, "meV")
show("well width", WELL, "nm", ".1f")
show("barrier Ge fraction", 100 * X_BARRIER, "%", ".0f")
show("interface length parameter", TAU, "nm", ".2f")
show("barrier height", SLOPE * X_BARRIER, "eV", ".3f")
show("longitudinal mass", M_Z, "m_e", ".2f")
show("well splitting, no shear", 1e3 * well0, "meV", ".2e")
show("well splitting, shear", 1e3 * well_s, "meV")
show("dot level spacing", 1e3 * H_OMEGA, "meV", ".1f")
show("transverse mass", M_T, "m_e", ".2f")
show("dot radius", radius, "nm", ".2f")
show("alloy-disorder rms splitting", 1e3 * rms_split, "meV")
show("random-atom variance / formula", mc_ratio, "", ".3f")
show("2|M|, other interpolation", 1e3 * XAMP * abs(minus_alt), "meV")
show("valley k0 under shear", k_shear, "x 2pi/a", ".5f")
show("phase slip across well", slip, "rad")
show("thermal energy at 0.1 K", 1e3 * thermal, "meV")
print("finished without a failed check")
```

Printed output:

```
lattice constant: 0.543 nm
mean Ge fraction: 5.0 %
Ge oscillation amplitude: 5.0 %
shear e_xy: 0.20 %
internal-strain parameter: 0.53
plane waves, bulk: 100
plane waves, superlattice: 620
model indirect gap: 0.798 eV
valley k0: 0.8531 x 2pi/a
long period: 1.848 nm
short period: 0.318 nm
gap to next band at k0: 0.535 eV
screw label, valley band: 1.000
screw label, next band: -1.000
one-atom element |w_A|: 0.3866 eV
one-atom element |w_B|: 0.3866 eV
short-period 2|M|, no strain: 19.329 meV
long-period 2|M|, no strain: 2.9e-13 meV
orthorhombic test strain: 1.0 %
1-|<screw>|, orthorhombic: 1.05e-05
1-|<glide>|, orthorhombic: 2.2e-16
long 2|M|, orthorhombic: 3.2e-13 meV
X splitting, no strain: 7.5e-11 meV
X splitting, shear: 58.72 meV
half difference of w, shear: 9.315 meV
long-period 2|M|, shear: 0.4657 meV
coupling ratio, full/half shear: 1.9911
direct share of coupling: -0.386
next-band share of coupling: 1.030
all-band mixing share: 1.391
superlattice period: 1.629 nm
superlattice, no strain: 8.0e-09 meV
superlattice, orthorhombic: 7.9e-09 meV
test amplitude: 1.0 %
short superlattice / 2|M|: 1.0000
sheared superlattice / 2|M|: 1.0000
same ratio, 5% amplitude: 0.9999
sheared superlattice, 5%: 0.3958 meV
well width: 10.0 nm
barrier Ge fraction: 30 %
interface length parameter: 0.25 nm
barrier height: 0.150 eV
longitudinal mass: 0.92 m_e
well splitting, no shear: 7.90e-07 meV
well splitting, shear: 0.4614 meV
dot level spacing: 2.0 meV
transverse mass: 0.19 m_e
dot radius: 14.16 nm
alloy-disorder rms splitting: 0.2500 meV
random-atom variance / formula: 0.913
2|M|, other interpolation: 0.2359 meV
valley k0 under shear: 0.85408 x 2pi/a
phase slip across well: 0.2366 rad
thermal energy at 0.1 K: 0.0086 meV
finished without a failed check
```
